# Trap-filled-limit voltage of a 100 nm low-k film: a program that tests the result

```python
# RESULT UNDER TEST: V_TFL = q N d^2 / (2 k eps0), about 3.6 V for the film below.
# V_TFL: bias at which all electron traps are full and the cathode field is zero.
# q: elementary charge; N: trap density; d: film thickness; k: relative permittivity.
# Cathode at x = 0, anode at x = d; a positive field drives electrons to the anode.
# Traps are neutral when empty. SI units inside, engineering units in the output.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, eps0, hbar, m_e = const.e, const.epsilon_0, const.hbar, const.m_e
thickness, k_static, trap_density = 100e-9, 2.5, 1e23
temperature, trap_depth, band_density = 300.0, 1.0, 1e25   # K, eV, m^-3
k_optical, mass_ratio = 2.0, 0.5                            # rough values
breakdown_field, contact_barrier = 5e8, 3.0                 # V/m, eV, rough
attempt_rate, supply_current = 1e13, 1e-5                   # 1/s, A/m^2
kT = const.k * temperature / q                              # eV
n_half = band_density * np.exp(-trap_depth / kT)            # half-filling density


def tfl_voltage(d, k, N):
    return q * N * d**2 / (2 * k * eps0)


def poisson_full_traps(bias, d, k, N, cells=800):
    """Finite-difference potential with all traps full; returns phi, F(0), F(d)."""
    h = d / cells
    bands = np.ones((3, cells - 1))
    bands[1] = -2.0
    rhs = np.full(cells - 1, h**2 * q * N / (k * eps0))
    rhs[-1] -= bias
    phi = np.concatenate(([0.0], solve_banded((1, 1), bands, rhs), [bias]))
    cathode = (-3 * phi[0] + 4 * phi[1] - phi[2]) / (2 * h)
    anode = (3 * phi[-1] - 4 * phi[-2] + phi[-3]) / (2 * h)
    return phi, cathode, anode


def drift_voltage(flux, d, k, N):
    """Voltage of the steady drift-only model; flux = J/(q mobility) = n F."""
    field = np.logspace(-2, 13, 40001)
    free = flux / field
    charge_number = free + N * free / (free + n_half)
    dx_dlog = k * eps0 * field / (q * charge_number)
    log_field = np.log(field)
    x = cumulative_trapezoid(dx_dlog, log_field, initial=0)
    volts = cumulative_trapezoid(field * dx_dlog, log_field, initial=0)
    return np.interp(d, x, volts)


film = (thickness, k_static, trap_density)
V_tfl = tfl_voltage(*film)
assert abs(V_tfl - 3.6) < 0.05

# Poisson: find the bias at which the cathode field vanishes.
V_poisson = brentq(lambda v: poisson_full_traps(v, *film)[1], 0.0, 20.0)
assert abs(V_poisson / V_tfl - 1) < 1e-6
anode_field = poisson_full_traps(V_poisson, *film)[2]
assert abs(anode_field / (2 * V_tfl / thickness) - 1) < 1e-6

# Sum over charge sheets whose field lines all end on the anode.
sheets = 1000
centres = (np.arange(sheets) + 0.5) * thickness / sheets
sheet_charge = q * trap_density * thickness / sheets
V_sheets = np.sum(sheet_charge * (thickness - centres)) / (k_static * eps0)
assert abs(V_sheets / V_tfl - 1) < 1e-9
areal_charge = sheet_charge * sheets
V_capacitor = areal_charge * thickness / (k_static * eps0)
assert abs(V_capacitor / V_sheets - 2) < 1e-8

# Nonlinear drift model: voltage on the steep part of the current curve.
plateau_flux = np.sqrt(n_half * trap_density) * 1e8
V_drift = drift_voltage(plateau_flux, *film)
for case in (film, (200e-9, 2.5, 1e23), (100e-9, 4.0, 1e23), (100e-9, 2.5, 3e22)):
    assert abs(drift_voltage(plateau_flux, *case) / tfl_voltage(*case) - 1) < 1e-4


def log_flux_at(bias):
    return brentq(lambda s: drift_voltage(10**s, *film) - bias, 12, 36)


jump_decades = log_flux_at(1.1 * V_tfl) - log_flux_at(0.9 * V_tfl)
assert jump_decades > 10

# Barrier in front of the cathode and cathode field at other biases,
# with all traps full and free electrons left out.
barriers = {}
for fraction in (0.0, 0.5, 0.9):
    phi, cathode_field, _ = poisson_full_traps(fraction * V_tfl, *film)
    barriers[fraction] = -phi.min()
    assert abs(barriers[fraction] - V_tfl / 4 * (1 - fraction)**2) < 1e-6
    assert abs(cathode_field * thickness - (fraction - 1) * V_tfl) < 1e-6
extra_field = 1e8
_, cathode_field, _ = poisson_full_traps(V_tfl + extra_field * thickness, *film)
assert abs(cathode_field / extra_field - 1) < 1e-6
zero_bias_filling = 1 / (1 + np.exp((barriers[0.0] - trap_depth) / kT))


# Tunnelling through a triangular barrier: WKB exponent.
def tunnel_exponent(height, field):
    return 4 * np.sqrt(2 * mass_ratio * m_e * q) * height**1.5 / (3 * hbar * field)


wkb_scale = 2 * np.sqrt(2 * mass_ratio * m_e * q * trap_depth) / hbar
wkb_length = trap_depth / anode_field
wkb_direct = wkb_scale * wkb_length * quad(lambda u: np.sqrt(1 - u), 0, 1)[0]
trap_exponent = tunnel_exponent(trap_depth, anode_field)
assert abs(wkb_direct / trap_exponent - 1) < 1e-6

# Poole-Frenkel lowering for traps that are positive when empty.
coulomb_nm = q / (4 * np.pi * k_optical * eps0) * 1e9       # V nm
field_nm = anode_field * 1e-9                                # V/nm
saddle = minimize_scalar(lambda r: coulomb_nm / r + field_nm * r,
                         bounds=(0.1, 100), method="bounded")
pf_lowering = np.sqrt(q * anode_field / (np.pi * k_optical * eps0))
assert abs(saddle.fun / pf_lowering - 1) < 1e-6


# Cold emission from a metal: supply integral times WKB transmission.
def emission_current(field):
    below_fermi = np.linspace(0, 1.5, 3001)                  # eV
    transmission = np.exp(-tunnel_exponent(contact_barrier + below_fermi, field))
    integral = trapezoid(below_fermi * transmission, below_fermi) * q**2
    return q * m_e / (2 * np.pi**2 * hbar**3) * integral


needed_field = 10**brentq(
    lambda s: np.log(emission_current(10**s) / supply_current), 8.0, 9.5)
assert needed_field > anode_field
fill_time = areal_charge / supply_current


def release_time(T):
    return np.exp(trap_depth * q / (const.k * T)) / attempt_rate


assert anode_field < breakdown_field

print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"Relative permittivity: {k_static:.1f}")
print(f"Trap density: {trap_density*1e-6:.1e} cm^-3")
print(f"Elementary charge: {q:.4e} C")
print(f"Vacuum permittivity: {eps0:.4e} F/m")
print(f"V_TFL, formula: {V_tfl:.3f} V")
print(f"V_TFL, Poisson solution: {V_poisson:.3f} V")
print(f"V_TFL, sum of charge sheets: {V_sheets:.3f} V")
print(f"V_TFL, drift model: {V_drift:.3f} V")
print(f"Wrong estimate Q/C: {V_capacitor:.3f} V")
print(f"Mean field at V_TFL: {V_tfl/thickness*1e-8:.3f} MV/cm")
print(f"Anode field at V_TFL: {anode_field*1e-8:.3f} MV/cm")
print(f"Trapped charge per area: {areal_charge*100:.4f} uC/cm^2")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {kT:.5f} eV")
print(f"Trap depth (rough): {trap_depth:.1f} eV")
print(f"Band density (rough): {band_density*1e-6:.1e} cm^-3")
print(f"Half-filling free density: {n_half*1e-6:.1f} cm^-3")
print(f"Drift-only jump, 0.9 to 1.1 V_TFL: {jump_decades:.1f} decades")
for fraction, barrier in barriers.items():
    print(f"Barrier at {fraction:.1f} V_TFL: {barrier:.4f} eV")
    print(f"  Boltzmann suppression: {np.exp(barrier/kT):.2e} times")
print(f"Mid-film filling at zero bias, ideal contact, uniform full-trap charge only: {zero_bias_filling:.3f}")
print(f"Breakdown field (rough): {breakdown_field*1e-8:.1f} MV/cm")
print(f"Breakdown / anode field: {breakdown_field/anode_field:.1f}")
print(f"Tunnelling mass (rough): {mass_ratio:.1f} electron masses")
print(f"Trap tunnelling exponent at anode: {trap_exponent:.1f}")
print(f"Optical permittivity (rough): {k_optical:.1f}")
print(f"Poole-Frenkel lowering at anode: {pf_lowering:.3f} eV")
print(f"Mean trap spacing: {trap_density**(-1/3)*1e9:.1f} nm")
print(f"Attempt rate (rough): {attempt_rate:.1e} 1/s")
print(f"Zero-field release time at 300 K: {release_time(300):.2e} s")
print(f"Zero-field release time at 398 K: {release_time(398):.2e} s")
print(f"Current injected at the cathode: {supply_current*1e5:.1f} nA/cm^2")
print(f"Shortest filling time at that current: {fill_time:.0f} s")
print(f"Contact barrier (rough): {contact_barrier:.1f} eV")
print(f"Cathode field for that current: {needed_field*1e-8:.2f} MV/cm")
print(f"Extra voltage for that field if traps stayed full: {needed_field*thickness:.1f} V")
print("ALL CHECKS PASSED")
```

It prints:

```
Film thickness: 100 nm
Relative permittivity: 2.5
Trap density: 1.0e+17 cm^-3
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
V_TFL, formula: 3.619 V
V_TFL, Poisson solution: 3.619 V
V_TFL, sum of charge sheets: 3.619 V
V_TFL, drift model: 3.619 V
Wrong estimate Q/C: 7.238 V
Mean field at V_TFL: 0.362 MV/cm
Anode field at V_TFL: 0.724 MV/cm
Trapped charge per area: 0.1602 uC/cm^2
Temperature: 300 K
Thermal energy: 0.02585 eV
Trap depth (rough): 1.0 eV
Band density (rough): 1.0e+19 cm^-3
Half-filling free density: 158.8 cm^-3
Drift-only jump, 0.9 to 1.1 V_TFL: 12.5 decades
Barrier at 0.0 V_TFL: 0.9048 eV
  Boltzmann suppression: 1.58e+15 times
Barrier at 0.5 V_TFL: 0.2262 eV
  Boltzmann suppression: 6.31e+03 times
Barrier at 0.9 V_TFL: 0.0090 eV
  Boltzmann suppression: 1.42e+00 times
Mid-film filling at zero bias, ideal contact, uniform full-trap charge only: 0.975
Breakdown field (rough): 5.0 MV/cm
Breakdown / anode field: 6.9
Tunnelling mass (rough): 0.5 electron masses
Trap tunnelling exponent at anode: 66.7
Optical permittivity (rough): 2.0
Poole-Frenkel lowering at anode: 0.457 eV
Mean trap spacing: 21.5 nm
Attempt rate (rough): 1.0e+13 1/s
Zero-field release time at 300 K: 6.30e+03 s
Zero-field release time at 398 K: 4.60e-01 s
Current injected at the cathode: 1.0 nA/cm^2
Shortest filling time at that current: 160 s
Contact barrier (rough): 3.0 eV
Cathode field for that current: 6.55 MV/cm
Extra voltage for that field if traps stayed full: 65.5 V
ALL CHECKS PASSED
```
